# Overdamped diffusion over a cosine barrier: a program that tests the result

```python
# Result under test: overdamped diffusion in V(x) = (E/2)(1 - cos(2 pi x/a)) has
#   D = D0 / I0(z)^2,  z = E/(2kT),  D0 = kT/(m gamma),
# with the limit D -> (pi E/(m gamma)) exp(-E/kT) for E >> kT.
# E barrier, a period, m mass, gamma friction rate, I0 modified Bessel function.
# Example: O2 in amorphous SiO2 at an oxidation temperature, rough parameters.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import i0, i1, i0e, expit

eV, kB, hbar = const.e, const.k, const.hbar
barrier = 1.2 * eV
period = 0.5e-9
mass = 32.0 * const.atomic_mass
gamma = 3.0e14
temperature = 1273.0
kT = kB * temperature
z = barrier / (2 * kT)
CM2 = 1e4  # m^2/s to cm^2/s


def diffusion(T, friction=gamma):
    return kB * T / (mass * friction) / i0(barrier / (2 * kB * T))**2


def arrhenius(T):
    return np.pi * barrier / (mass * gamma) * np.exp(-barrier / (kB * T))


def decay_rate(zz, q):
    """Lowest decay rate of the Smoluchowski operator at wavenumber q (a=D0=1)."""
    n = np.arange(-20, 21)
    size = len(n)
    H = np.diag((q + 2 * np.pi * n)**2 + np.pi**2 * zz**2 / 2)
    for shift, value in ((1, -np.pi**2 * zz), (2, -np.pi**2 * zz**2 / 4)):
        H += value * (np.eye(size, k=shift) + np.eye(size, k=-shift))
    return np.linalg.eigvalsh(H)[0]


def diffusion_from_decay(zz):
    f1, f2 = (decay_rate(zz, q) / q**2 for q in (0.2, 0.4))
    return (4 * f1 - f2) / 3


def exit_time(zz, intervals=4000):
    """Mean exit time from (-1,1), start at 0: T'' - v'T' = -1 (a=D0=1)."""
    h = 2.0 / intervals
    x = -1 + h * np.arange(1, intervals)
    slope = 2 * np.pi * zz * np.sin(2 * np.pi * x)
    bands = np.zeros((3, len(x)))
    bands[0, 1:] = (1 / h**2 - slope / (2 * h))[:-1]
    bands[1] = -2 / h**2
    bands[2, :-1] = (1 / h**2 + slope / (2 * h))[1:]
    return solve_banded((1, 1), bands, -np.ones(len(x)))[len(x) // 2]


def klein_kramers(zz, eps, moments=60, grid=81):
    """D/D0 with inertia; eps = thermal speed/(gamma a); Hermite moments in v."""
    j = np.arange(grid)
    diff = j[:, None] - j[None, :]
    sine = np.sin(np.pi * diff / grid) + np.eye(grid)
    deriv = np.pi * (-1.0)**np.abs(diff) / sine
    np.fill_diagonal(deriv, 0.0)
    weight = np.exp(-zz * (1 - np.cos(2 * np.pi * j / grid)))
    root = np.sqrt(weight)
    B = root[:, None] * deriv / root[None, :]
    one = np.eye(grid)
    S = np.zeros((grid, grid))
    for n in range(moments, 1, -1):
        S = np.linalg.solve(n * one + eps * np.sqrt(n + 1) * B.T @ S,
                            eps * np.sqrt(n) * B)
    G = one + eps * np.sqrt(2) * B.T @ S
    y = 1 / root
    return grid**2 / (weight.sum() * (y @ G @ y))


# Period averages, exit time and diffusion coefficient from their definitions
for sign in (1, -1):
    mean = quad(lambda s: np.exp(sign * z * (1 - np.cos(2 * np.pi * s))),
                0, 1, points=[0.5], epsabs=0, epsrel=1e-10)[0]
    assert abs(mean / (np.exp(sign * z) * i0(z)) - 1) < 1e-8
for zz in (0.3, 1.5, z):
    assert abs(diffusion_from_decay(zz) * i0(zz)**2 - 1) < 1e-4
    assert abs(2 * exit_time(zz) / i0(zz)**2 - 1) < 1e-3
# At a high barrier the whole decay band is that of nearest-neighbour hops
assert abs(decay_rate(z, np.pi) / 4 * i0(z)**2 - 1) < 0.01

# High-barrier limit and its first two corrections, in high precision
mp.mp.dps = 30
small = mp.mpf(1) / 1000  # kT/E
zbig = 1 / (2 * small)
limit_ratio = mp.exp(2 * zbig) / (2 * mp.pi * zbig * mp.besseli(0, zbig)**2)
assert abs((limit_ratio - 1) / small + 0.5) < 1e-3
assert abs((limit_ratio - 1 + small / 2) / small**2 + 0.375) < 5e-3

# Apparent activation energies by numerical differentiation
beta, step = 1 / kT, 1e-4 / kT


def log_slope(function):
    return -(np.log(function(beta + step)) - np.log(function(beta - step))) / (2 * step)


Ea_gamma = log_slope(lambda b: diffusion(1 / (kB * b)))
Ea_D0 = log_slope(lambda b: 1 / i0(b * barrier / 2)**2)
bessel_ratio = i1(z) / i0(z)
assert abs(Ea_gamma - kT - barrier * bessel_ratio) < 1e-6 * barrier
assert abs(Ea_D0 - barrier * bessel_ratio) < 1e-6 * barrier
assert abs(Ea_gamma - (barrier - kT**2 / (2 * barrier))) < 2e-3 * barrier

# Kramers rate from numerical curvatures; transition-state rate from the flux


def potential(x):
    return barrier / 2 * (1 - np.cos(2 * np.pi * x / period))


def curvature(x, h=1e-3 * period):
    return (potential(x + h) - 2 * potential(x) + potential(x - h)) / h**2


omega = 2 * np.pi / period * np.sqrt(barrier / (2 * mass))
omega_well = np.sqrt(curvature(0.0) / mass)
omega_top = np.sqrt(-curvature(period / 2) / mass)
boltz = np.exp(-barrier / kT)
k_kramers = omega_well * omega_top / (2 * np.pi * gamma) * boltz
assert abs(period**2 * k_kramers / arrhenius(temperature) - 1) < 1e-4
v_th = np.sqrt(kT / mass)
k_tst = omega / (2 * np.pi) * boltz
well_length = period * quad(lambda s: np.exp(-potential(s * period) / kT),
                            -0.5, 0.5, points=[0.0])[0]
flux_rate = v_th / np.sqrt(2 * np.pi) * boltz / well_length
assert abs(flux_rate / k_tst - 1 + 1 / (8 * z)) < 5e-3

# Inertia: leading correction, then the example's own friction and weaker ones
eps = v_th / (gamma * period)
predicted = (omega / (5 * gamma))**2 * bessel_ratio
assert abs((1 - klein_kramers(z, eps / 5)) * i0(z)**2 / i0(z)**2 - 1) < 1
full_over_free = klein_kramers(z, eps / 5) * i0(z)**2
assert abs((1 - full_over_free) / predicted - 1) < 0.01
inertia_main = klein_kramers(z, eps) * i0(z)**2
inertia_tenth = klein_kramers(z, 10 * eps) * i0(z)**2
memory_length = 0.1e-9
gamma_memory = v_th / memory_length
eps_memory = v_th / (gamma_memory * period)
ratio_memory = klein_kramers(z, eps_memory, 300) * i0(z)**2
check = klein_kramers(z, eps_memory, 200, 101) * i0(z)**2
assert abs(check / ratio_memory - 1) < 1e-3
D_memory_over = diffusion(temperature, gamma_memory)
D_memory = ratio_memory * D_memory_over

# Quantum factor without friction: level sum in the well, tunnelling at the top
u = hbar * omega / kT
well_factor = (1 / u) / np.sum(np.exp(-u * (np.arange(2000) + 0.5)))
top_factor = sum(quad(lambda s: np.exp(-s) * expit(2 * np.pi * s / u), lo, hi,
                      epsabs=1e-12)[0]
                 for lo, hi in ((-2, -0.2), (-0.2, 0), (0, 0.2), (0.2, 2), (2, 40)))
quantum = well_factor * top_factor
assert abs(quantum - np.sinh(u / 2) / np.sin(u / 2)) < 1e-6


# Unequal barriers in series, wells at equal depth; b = barrier/kT
def series_diffusion(b, weights):
    up = np.sum(weights * np.exp(b) * i0e(b / 2))
    down = np.sum(weights * i0e(b / 2))
    return 1 / (up * down)


def supercell_diffusion(b_values, points=150):
    s = np.arange(points) / points
    v = np.concatenate([b / 2 * (1 - np.cos(2 * np.pi * s)) for b in b_values])
    length, h, size = len(b_values), 1 / points, len(v)
    out = np.exp(-(np.roll(v, -1) - v) / 2) + np.exp(-(np.roll(v, 1) - v) / 2)
    H = np.diag(out).astype(complex)
    H -= np.eye(size, k=1) + np.eye(size, k=-1)
    q = 0.05 / length
    H[0, -1] -= np.exp(-1j * q * length)
    H[-1, 0] -= np.exp(1j * q * length)
    return np.linalg.eigvalsh(H)[0] / h**2 / q**2


trial = np.array([4.0, 6.0, 8.0])
assert abs(supercell_diffusion(trial) / series_diffusion(trial, np.ones(3) / 3) - 1) < 3e-3
spread = 0.1 * eV
nodes, weights = np.polynomial.hermite.hermgauss(20)
b_spread = (barrier + np.sqrt(2) * spread * nodes) / kT
disorder = series_diffusion(b_spread, weights / np.sqrt(np.pi)) * i0(z)**2

# Four tetrahedral bonds of length a against two bonds on a line, same rate each
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
tensor = bonds.T @ bonds / 2
assert np.allclose(tensor, tensor[0, 0] * np.eye(3))
network = tensor[0, 0]

D = diffusion(temperature)
DA = arrhenius(temperature)
x = kT / barrier
print(f"barrier E = {barrier/eV:.2f} eV")
print(f"period a = {period*1e9:.2f} nm")
print(f"mass m = {mass/const.atomic_mass:.1f} u")
print(f"temperature T = {temperature:.0f} K")
print(f"friction rate gamma = {gamma:.2e} 1/s")
print(f"kT = {kT/eV:.4f} eV")
print(f"E/kT = {1/x:.3f}")
print(f"z = E/2kT = {z:.4f}")
print(f"I0(z) = {i0(z):.3f}")
print(f"I1(z)/I0(z) = {bessel_ratio:.4f}")
print(f"D0 = {kT/(mass*gamma)*CM2:.4e} cm2/s")
print(f"D/D0 from Bessel formula = {1/i0(z)**2:.5e}")
print(f"D/D0 from decay rate = {diffusion_from_decay(z):.5e}")
print(f"D/D0 from exit time = {1/(2*exit_time(z)):.5e}")
print(f"D = {D*CM2:.4e} cm2/s")
print(f"D = {D*1e18:.4e} nm2/s")
print(f"Arrhenius prefactor pi E/(m gamma) = {np.pi*barrier/(mass*gamma)*CM2:.4e} cm2/s")
print(f"exp(-E/kT) = {boltz:.4e}")
print(f"Arrhenius limit of D = {DA*CM2:.4e} cm2/s")
print(f"D / Arrhenius limit = {D/DA:.5f}")
print(f"1 - x/2 - 3x^2/8, x=kT/E: {1-x/2-3*x*x/8:.5f}")
print(f"activation energy, gamma fixed = {Ea_gamma/eV:.4f} eV")
print(f"E - (kT)^2/(2E) = {(barrier-kT**2/(2*barrier))/eV:.4f} eV")
print(f"activation energy, D0 fixed = {Ea_D0/eV:.4f} eV")
for T in (1073.0, 1173.0, 1273.0, 1373.0):
    print(f"T = {T:.0f} K: D = {diffusion(T)*CM2:.3e}, Arrhenius {arrhenius(T)*CM2:.3e} cm2/s")
print(f"omega (well and top) = {omega:.4e} 1/s")
print(f"gamma/omega = {gamma/omega:.2f}")
print(f"Kramers rate per direction = {k_kramers:.4e} 1/s")
print(f"TST rate per direction = {k_tst:.4e} 1/s")
print(f"TST value a^2 k = {period**2*k_tst*CM2:.4e} cm2/s")
print(f"thermal speed sqrt(kT/m) = {v_th:.1f} m/s")
print(f"velocity memory length, chosen gamma = {v_th/gamma*1e9:.5f} nm")
print(f"inertia factor, chosen gamma = {inertia_main:.5f}")
print(f"inertia factor, gamma/10 = {inertia_tenth:.4f}")
print(f"gamma for memory length {memory_length*1e9:.1f} nm = {gamma_memory:.3e} 1/s")
print(f"gamma/omega for that friction = {gamma_memory/omega:.3f}")
print(f"D there, overdamped formula = {D_memory_over*CM2:.3e} cm2/s")
print(f"D there, with inertia = {D_memory*CM2:.3e} cm2/s")
print(f"inertia factor there = {ratio_memory:.4f}")
print(f"hbar omega = {hbar*omega/eV*1e3:.2f} meV")
print(f"quantum factor, frictionless = {quantum:.5f}")
print(f"barrier spread (std. dev.) = {spread/eV:.2f} eV")
print(f"factor from barrier spread in 1D = {disorder:.3f}")
print(f"factor for four-coordinated network = {network:.4f}")
print("finished without a failed check")
```

Output:

```
barrier E = 1.20 eV
period a = 0.50 nm
mass m = 32.0 u
temperature T = 1273 K
friction rate gamma = 3.00e+14 1/s
kT = 0.1097 eV
E/kT = 10.939
z = E/2kT = 5.4695
I0(z) = 41.535
I1(z)/I0(z) = 0.9032
D0 = 1.1025e-05 cm2/s
D/D0 from Bessel formula = 5.79651e-04
D/D0 from decay rate = 5.79641e-04
D/D0 from exit time = 5.79548e-04
D = 6.3908e-09 cm2/s
D = 6.3908e+05 nm2/s
Arrhenius prefactor pi E/(m gamma) = 3.7890e-04 cm2/s
exp(-E/kT) = 1.7751e-05
Arrhenius limit of D = 6.7259e-09 cm2/s
D / Arrhenius limit = 0.95019
1 - x/2 - 3x^2/8, x=kT/E: 0.95116
activation energy, gamma fixed = 1.1936 eV
E - (kT)^2/(2E) = 1.1950 eV
activation energy, D0 fixed = 1.0839 eV
T = 1073 K: D = 8.393e-10, Arrhenius 8.755e-10 cm2/s
T = 1173 K: D = 2.526e-09, Arrhenius 2.647e-09 cm2/s
T = 1273 K: D = 6.391e-09, Arrhenius 6.726e-09 cm2/s
T = 1373 K: D = 1.411e-08, Arrhenius 1.492e-08 cm2/s
omega (well and top) = 1.6902e+13 1/s
gamma/omega = 17.75
Kramers rate per direction = 2.6903e+06 1/s
TST rate per direction = 4.7752e+07 1/s
TST value a^2 k = 1.1938e-07 cm2/s
thermal speed sqrt(kT/m) = 575.1 m/s
velocity memory length, chosen gamma = 0.00192 nm
inertia factor, chosen gamma = 0.99715
inertia factor, gamma/10 = 0.8094
gamma for memory length 0.1 nm = 5.751e+12 1/s
gamma/omega for that friction = 0.340
D there, overdamped formula = 3.334e-07 cm2/s
D there, with inertia = 9.953e-08 cm2/s
inertia factor there = 0.2986
hbar omega = 11.13 meV
quantum factor, frictionless = 1.00086
barrier spread (std. dev.) = 0.10 eV
factor from barrier spread in 1D = 0.682
factor for four-coordinated network = 0.6667
finished without a failed check
```
